# Flerovium's quasi-closed 7p1/2 shell and copernicium's 6d5/2 ionization

## Definitions and level of theory

A relativistic atomic shell is labelled by $n$, $l$ and $j=l\pm\frac12$. Its one-electron states are four-component spinors with radial functions $P(r)$ (large) and $Q(r)$ (small). The number $\kappa$ is $-(l+1)$ for $j=l+\frac12$ and $l$ for $j=l-\frac12$, so $s_{1/2},p_{1/2},p_{3/2},d_{3/2},d_{5/2}$ have $\kappa=-1,1,-2,2,-3$. Energies exclude the rest energy and are in eV; radii are in bohr. Equations use atomic units.

The atoms are free and are treated by Dirac-Coulomb Hartree-Fock theory without electron-positron pairs. The nucleus is a Gaussian charge. For group 14 the spinors are optimized for the average of all states of $np^2$, and the two $p$ electrons are then coupled fully within that configuration. The Breit interaction, QED and all other electron correlation are left out, so the conclusions hold at this level.

Two statements need care. Flerovium is a quasi-closed shell: its $7p_{1/2}^2$ pair is protected by a finite energy. Copernicium loses $6d_{5/2}$ first because the total energy of the ion is then lowest, which is more than a statement about the order of two spinor energies.

## Why $p_{1/2}$ separates from $p_{3/2}$

In a mean potential $V$, the second radial Dirac equation is

$$c\left(\frac{d}{dr}+\frac{\kappa}{r}\right)P+(V-2c^2-\varepsilon)Q=0 .$$

Solving for $Q$, and neglecting $\varepsilon-V$ beside $2c^2$, gives

$$Q=\frac{c\,(d/dr+\kappa/r)P}{2c^2+\varepsilon-V}\approx\frac1{2c}\left(\frac{d}{dr}+\frac{\kappa}{r}\right)P .$$

This is the leading order in $1/c$; close to a heavy nucleus it is only a guide. A $p$ function starts as $P\propto r^2$. For $\kappa=1$ the bracket gives $2r+r=3r$, the behaviour of an $s$ function. For $\kappa=-2$ it gives $2r-2r=0$. The $p_{1/2}$ electron thus has an $s$-like component near the nucleus, which $p_{3/2}$ lacks.

To see what this does to the energy, multiply the first radial equation, $(V-\varepsilon)P-c(d/dr-\kappa/r)Q=0$, by $P$ and integrate by parts. The kinetic term is $c\int Q\,(d/dr+\kappa/r)P\,dr$. Expanding the fraction for $Q$ one order further turns it into

$$\frac12\int\left[\left(\frac{d}{dr}+\frac{\kappa}{r}\right)P\right]^2dr+\int(V-\varepsilon)Q^2\,dr .$$

For a given $P$ the first integral is the nonrelativistic kinetic energy, equal for both values of $\kappa$, because $\kappa(\kappa+1)=l(l+1)$. The second is the leading relativistic shift. It is most negative when $Q$ is large close to the nucleus, where $V$ is deepest, and so it favours $p_{1/2}$.

The direct effect of relativistic motion to all orders can be estimated by putting the relativistic one-electron operator into the frozen nonrelativistic Hartree-Fock field of flerovium; its size depends somewhat on how the frozen field is defined. The shift derived above is only the term of order $1/c^2$. At $Z=114$ it supplies $-2.7$ of the $-8.9$ eV found for $7p_{1/2}$ and $-1.0$ of the $-1.3$ eV for $7p_{3/2}$, so it explains the direction of the splitting but not its size. The $7p_{1/2}$ energy falls from $-6.17$ to $-15.07$, and $7p_{3/2}$ from $-6.17$ to $-7.44$. When the field is made self-consistent, both rise, to $-9.67$ and $-5.01$. The splitting

$$\Delta=\varepsilon_{3/2}-\varepsilon_{1/2}$$

is therefore 4.66 eV, smaller than the 7.64 eV of the frozen field. Self-consistency reduces the splitting here.

## A solvable model of two $p$ electrons

A large splitting does not by itself close a shell. It must be compared with the repulsion that mixes $p_{1/2}^2$ with $p_{3/2}^2$. Let both spinors first share one radial function. Two electrons can form $J=0$ in two ways,

$$|A\rangle=|p_{1/2}^2,0\rangle,\qquad |B\rangle=|p_{3/2}^2,0\rangle ,$$

and the $LS$ states with $J=0$ are ${}^1S_0$ and ${}^3P_0$.

The singlet follows from counting. Its spatial part is the scalar $\mathbf n_1\cdot\mathbf n_2$, so it is an equal sum of the pairs $p_x\!\uparrow p_x\!\downarrow$, $p_y\!\uparrow p_y\!\downarrow$ and $p_z\!\uparrow p_z\!\downarrow$. In each pair the partners are related by time reversal $T$. The pair operator is

$$\frac1{2\sqrt3}\sum_{\mu=1}^{6}a^\dagger_\mu a^\dagger_{T\mu}.$$

If the six states are transformed by a unitary matrix $U$, their time-reversed partners are transformed by $U^*$, because $T$ is antiunitary. The products sum to a unit matrix, and the operator keeps its form. In the basis of spinors there is one time-reversed pair in $p_{1/2}$ and there are two in $p_{3/2}$. Hence, with a suitable phase of $|B\rangle$,

$$|{}^1S_0\rangle=\frac{|A\rangle+\sqrt2|B\rangle}{\sqrt3},\qquad
|{}^3P_0\rangle=\frac{\sqrt2|A\rangle-|B\rangle}{\sqrt3},$$

where the second state follows from orthogonality.

Next come the repulsion energies. Expand $1/r_{12}=\sum_k (r_<^k/r_>^{k+1})P_k(x)$ with $x=\mathbf n_1\cdot\mathbf n_2$, and let $F^k$ be the radial integral of the $k$th term. The normalized angular density of ${}^1S$, relative to a uniform one, is $3x^2$. That of ${}^3P$, averaged over its three orientations, is $\frac32(1-x^2)$, since its spatial part is $\mathbf n_1\times\mathbf n_2$. Both are even and of second degree, so only $k=0,2$ survive. With

$$\langle x^2P_2\rangle=\frac12\int_{-1}^{1}x^2\,\frac{3x^2-1}{2}\,dx
=\frac14\left(\frac65-\frac23\right)=\frac2{15},\qquad \langle P_2\rangle=0,$$

the energies are $F^0+3\cdot\frac2{15}F^2=F^0+\frac25F^2$ for ${}^1S$ and $F^0-\frac32\cdot\frac2{15}F^2=F^0-\frac15F^2$ for ${}^3P$.

Returning to $A$ and $B$,

$$V_{AA}=F^0+\left(\frac13\cdot\frac25-\frac23\cdot\frac15\right)F^2=F^0,$$

$$V_{BB}=F^0+\left(\frac23\cdot\frac25-\frac13\cdot\frac15\right)F^2=F^0+\frac{F^2}{5},$$

$$V_{AB}=\left(\frac{\sqrt2}{3}\cdot\frac25+\frac{\sqrt2}{3}\cdot\frac15\right)F^2=\frac{\sqrt2}{5}F^2\equiv K .$$

Since $F^2/5=K/\sqrt2$, and two promotions cost $2\Delta$, the diagonal elements differ by

$$D=2\Delta+\frac{K}{\sqrt2}.$$

Write the lower state as $\cos\theta|A\rangle-\sin\theta|B\rangle$. Its energy relative to the mean of the diagonal elements is $-\frac D2\cos2\theta-K\sin2\theta$, which is lowest for $\tan2\theta=2K/D$. The weight of $p_{1/2}^2$ is then

$$w=\cos^2\theta=\frac{1+\cos2\theta}{2}=\frac12\left(1+\frac{D}{\sqrt{D^2+4K^2}}\right).$$

For $\Delta=0$, $D=K/\sqrt2$ and the root is $3K/\sqrt2$, so $w=\frac12(1+\frac13)=\frac23$. A light atom with a formally filled $p_{1/2}^2$ is an ordinary open shell. For $\Delta\gg K$, expansion of the root gives $1-w\approx K^2/D^2$, and the shell closes.

## Group 14

For flerovium $\Delta=4.659$ and $K=0.855$, so $D=9.318+0.605=9.923$. The root is $\sqrt{98.47+2.92}=10.069$, and $w=\frac12(1+9.923/10.069)=0.993$. The table compares this model with the coupling of all 15 determinants of $np^2$, in which $p_{1/2}$ and $p_{3/2}$ keep their own radial functions.

| Atom | $\Delta$ (eV) | $K$ (eV) | $w$, model | $w$, full $np^2$ |
|---|---|---|---|---|
| C | 0.008 | 1.837 | 0.668 | 0.668 |
| Si | 0.031 | 1.256 | 0.677 | 0.676 |
| Ge | 0.181 | 1.234 | 0.724 | 0.718 |
| Sn | 0.440 | 1.123 | 0.799 | 0.789 |
| Pb | 1.502 | 1.077 | 0.934 | 0.925 |
| Fl | 4.659 | 0.855 | 0.993 | 0.991 |

From carbon to flerovium $K$ falls by about half, while $\Delta$ grows almost six hundredfold. The growth of the splitting drives the closure. Lead is already mostly $6p_{1/2}^2$; in flerovium about one per cent of the other configuration remains: 0.9 per cent with these spinors, and 1.0 per cent when the $p$ spinors relax for the $J=0$ state.

The first excitation tells how firmly the shell is closed. Within $p^2$, $J=1$ occurs once: it is ${}^3P_1$, with one electron in each spinor. Its energy above $2\varepsilon_{1/2}+F^0$, with $\varepsilon_{1/2}$ here the energy in the core field, is $\Delta-K/\sqrt2$. The ground state lies at $\frac12(D-\sqrt{D^2+4K^2})$ on the same scale. Subtracting and inserting $D$,

$$E_1-E_0=\frac12\sqrt{D^2+4K^2}-\frac{3K}{2\sqrt2}.$$

At small $\Delta$ the root has slope $2D/\sqrt{D^2+4K^2}=\frac23$ in $\Delta$, so the gap is $\Delta/3$. For silicon this gives 0.010 eV, as in the full calculation. For flerovium the formula gives $5.034-0.907=4.13$ eV, but the full calculation gives 3.27 eV. The discrepancy comes from the common radial function, the one assumption that separates the model from the full coupling. The mean radii of $7p_{1/2}$ and $7p_{3/2}$, 2.73 and 3.96, show how poor it has become. The integrals $F^0$ then differ, 9.02, 7.19 and 6.22 eV for the pairs $p_{1/2}p_{1/2}$, $p_{1/2}p_{3/2}$ and $p_{3/2}p_{3/2}$, and $\Delta$ is no longer unique: the table uses the spinor energies of the configuration average, while the core-field difference assumed in the derivation is 5.62 eV and would give a gap of 5.07 eV. The weight hardly shows this fault, because it is already close to one.

## What a bond must pay

A directed $p_\sigma$ orbital with definite spin has $\langle\mathbf l\cdot\mathbf s\rangle=0$: $l_z$ vanishes in it, and the remaining terms change its orbital projection. From

$$\mathbf l\cdot\mathbf s=\frac12\left[j(j+1)-2-\frac34\right]$$

the values are $\frac12$ for $p_{3/2}$ and $-1$ for $p_{1/2}$. If $u$ is the share of $p_{3/2}$, then $\frac12u-(1-u)=0$ and $u=\frac23$. Making a $p_\sigma$ orbital from $p_{1/2}$ therefore costs $\frac23\Delta$ per electron in this one-electron estimate: 1.00 eV in lead and 3.11 eV in flerovium. The estimate assumes a common radial function and runs high. Within $np^2$ the configuration $p_{1/2}p_{3/2}$ lies on average 0.94 eV (lead) and 3.49 eV (flerovium) above the $p_{1/2}^2$ determinant, less than $\Delta$, and two thirds of these values are 0.62 and 2.33 eV.

This is the sense in which flerovium behaves as a closed shell. The cost of 2 to 3 eV per electron is an atomic estimate rather than a sharp threshold, and a bonding partner that returns clearly more can still open the shell. A weakly interacting partner meets an atom whose spherical $7p_{1/2}^2$ density is hard to redirect.

## Why an ionization energy is more than a spinor energy

For a closed-shell determinant, with $I_a$ the one-electron energy and $J_{ab}$, $K_{ab}$ the direct and exchange integrals,

$$E=\sum_a I_a+\frac12\sum_{ab}(J_{ab}-K_{ab}).$$

Remove spinor $a$ and keep the others fixed. The double sum loses the terms with $a$ in either place, which cancels the factor $\frac12$; the self-term $J_{aa}-K_{aa}$ is zero. Thus

$$E^+_{\rm frozen}-E=-I_a-\sum_b(J_{ab}-K_{ab})=-\varepsilon_a .$$

The remaining electrons then relax and lower the energy of the ion by $R_a$, so the ionization energy is $-\varepsilon_a-R_a$. A compact $d$ hole and a diffuse $s$ hole need not have equal $R_a$.

## Group 12

The relaxed ionization energies are:

| Atom | $ns$ (eV) | $(n-1)d_{5/2}$ (eV) |
|---|---|---|
| Zn | 7.79 | 14.54 |
| Cd | 7.35 | 16.11 |
| Hg | 8.55 | 13.31 |
| Cn | 11.67 | 10.44 |

The trend is not monotonic: the $d$ shell is further from ionization in cadmium than in zinc. It approaches the $s$ shell in mercury and passes it in copernicium.

In copernicium the spinor energies are $-12.28$ for $7s$ and $-12.03$ for $6d_{5/2}$. They already favour $d$ ionization, but only by 0.25 eV. Relaxation is worth $12.03-10.44=1.59$ eV for the $d$ hole and $12.28-11.67=0.61$ eV for the $s$ hole. The difference, 0.98 eV, supplies most of the final margin of 1.22 eV.

The role of relativity can be followed in the same total energies. In the nonrelativistic limit the costs are 6.24 eV for $7s$ and 16.79 eV for $6d$, so $7s$ is favoured by 10.55 eV. Relativity raises the cost of removing $7s$ by 5.42 eV. To separate the spin-orbit part for $6d$, weight the two relativistic ionization energies by the six and four electrons of the subshells:

$$\bar I_d=\frac{6(10.441)+4(13.337)}{10}=11.60\ \text{eV}.$$

This mean removes spin-orbit coupling to first order, because $\mathbf l\cdot\mathbf s$ has zero trace over the ten $d$ spinors. It lies 5.19 eV below the nonrelativistic value, and $6d_{5/2}$ lies a further 1.16 eV below the mean. The balance of $d$ cost minus $s$ cost is

$$10.55-5.42-5.19-1.16=-1.22\ \text{eV}.$$

Before the last term the balance is $-0.07$ eV, a tie within what this level of theory can decide. The relativistic shifts that remain after this averaging bring the two shells together, and the spin-orbit splitting of $6d$ gives $6d_{5/2}$ its clear preference. The averaged shifts are not wholly spin-independent, since the mean removes spin-orbit coupling only to first order.

The fall in the $d$ cost is an indirect effect. In the frozen nonrelativistic field, relativistic motion lowers $6d_{5/2}$ from $-18.94$ to $-21.94$. Self-consistency then raises it to $-12.03$. The $7s$ energy goes from $-6.48$ to $-14.61$ and back only to $-12.28$. The direct gain wins for $7s$, and the changed field of the other electrons wins for $6d_{5/2}$. The mean radii agree with this: $7s$ contracts from 3.64 to 2.50, while $6d_{5/2}$ expands from 1.64 to 1.80. The likely source is stronger repulsion from the contracted $s$ and $p_{1/2}$ shells, including $7s$ itself, though the calculation does not separate the shells' contributions.

## How far the numbers carry

A denser basis moves the valence spinor energies of copernicium by at most 0.004 eV, so the spacing of the basis does not limit the conclusion for copernicium. The last digit of the balance is uncertain by about 0.01 eV: a basis of wider range on a finer grid moves the margin from 1.22 to 1.23 eV, and the nonrelativistic values, taken with $c$ thirty times larger, change in the exact limit from 16.79 to 16.80 eV for $6d$. The omitted physics is the more serious limit. Correlation can differ between an ion with a $6d$ hole and one with a $7s$ hole, and it would have to shift their separation by more than 1.2 eV to reverse the order found here. Shifts near that size occur: in zinc the measured separation, about 7.8 eV, exceeds the 6.75 eV found here by about 1 eV, while in mercury the measured 4.4 eV lies below the 4.76 eV found here. For flerovium, correlation outside $7p^2$ would add further configurations, so the weight 0.991 describes the mixing within $7p^2$ alone. The remaining values and checks are in the numerical output.

## Values computed for the example and the checks

```
Zn20+ check, total energy difference: 2.8e-05 hartree
Zn20+ check, largest spinor difference: 6.6e-06 hartree
Group 14, np^2 average; energies in eV
C 2p1/2 -11.073, 2p3/2 -11.065, splitting 0.0079
   J=0 coupling 1.837, p1/2^2 weight 0.6683, first excitation 0.0024
Si 3p1/2 -7.594, 3p3/2 -7.563, splitting 0.0312
   J=0 coupling 1.256, p1/2^2 weight 0.6759, first excitation 0.0101
Ge 4p1/2 -7.417, 4p3/2 -7.236, splitting 0.1810
   J=0 coupling 1.234, p1/2^2 weight 0.7182, first excitation 0.0650
Sn 5p1/2 -7.008, 5p3/2 -6.568, splitting 0.4400
   J=0 coupling 1.123, p1/2^2 weight 0.7889, first excitation 0.1863
Pb 6p1/2 -7.486, 6p3/2 -5.984, splitting 1.5019
   J=0 coupling 1.077, p1/2^2 weight 0.9252, first excitation 0.8600
Fl 7p1/2 -9.673, 7p3/2 -5.014, splitting 4.6588
   J=0 coupling 0.855, p1/2^2 weight 0.9914, first excitation 3.2672
p3/2 share of a p-sigma spin-orbital: 0.6667
Fl cost of p-sigma per electron: 3.106 eV
Pb closed 6p1/2^2: spinor energy -6.906 eV
Fl closed 7p1/2^2: spinor energy -8.504 eV
Group 12, closed shells; energies in eV
Zn 4s -8.126, 3d3/2 -20.977, 3d5/2 -20.537
   relaxed ionization: s 7.792, d5/2 14.544
Cd 5s -7.658, 4d3/2 -20.088, 4d5/2 -19.290
   relaxed ionization: s 7.354, d5/2 16.110
Hg 6s -8.926, 5d3/2 -17.689, 5d5/2 -15.637
   relaxed ionization: s 8.547, d5/2 13.305
Cn 7s -12.275, 6d3/2 -15.314, 6d5/2 -12.030
   relaxed ionization: s 11.665, d5/2 10.441
Cn relaxed d3/2 ionization: 13.337 eV
Cn weighted mean d ionization: 11.599 eV
Cn valence change in denser basis: 3.5e-03 eV
Cn nonrelativistic ionization: s 6.241, d 16.793 eV
Energies in eV: nonrelativistic / frozen field / full
and mean radii in bohr: nonrelativistic / full
Cn 7s: -6.482 / -14.605 / -12.275; r 3.643 / 2.499
Cn 6d3/2: -18.940 / -26.068 / -15.314; r 1.637 / 1.643
Cn 6d5/2: -18.936 / -21.938 / -12.030; r 1.637 / 1.795
Fl 7p1/2: -6.174 / -15.073 / -9.673; r 3.746 / 2.728
Fl 7p3/2: -6.172 / -7.435 / -5.014; r 3.746 / 3.964
```
